# Insulator Capacitance of a Cylindrical Gate-All-Around Transistor and Its Planar Equivalent: verification in Python

```python
# Result under test: a channel of radius R inside an insulator of thickness t
# and a coaxial gate has insulator capacitance per length
#     C = 2 pi eps / ln(1 + t/R),
# and a planar insulator of thickness R ln(1 + t/R) has the same capacitance
# per channel surface area. eps is the insulator permittivity.
# Lengths are in nm and energies in eV unless a name or comment says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, j0, y0, jn_zeros

# Chosen geometry and operating point
RADIUS, THICKNESS, GATE_LENGTH = 10.0, 5.0, 50.0
INSULATOR_VOLTAGE, TEMPERATURE = 0.10, 300.0

# Rough typical material parameters: alumina insulator and GaAs channel
KAPPA_INSULATOR, KAPPA_CHANNEL = 9.0, 13.0
CHANNEL_MASS, INSULATOR_MASS = 0.067, 0.3
BARRIER, BREAKDOWN_FIELD = 3.0, 8.0             # eV, MV/cm
NONPARABOLICITY = 0.6                         # 1/eV
L_VALLEY_ENERGY, L_VALLEY_MASS = 0.29, 0.56      # eV, all-valley DOS mass
TRAP_DENSITY = 5e12                           # 1/(cm2 eV)
ATTEMPT_RATE = 1e14                           # 1/s, generous round value

Q = const.e
KT = const.k * TEMPERATURE / Q
KINETIC = const.hbar**2 / (2 * const.m_e * Q) * 1e18     # eV nm2
COULOMB = Q / const.epsilon_0 * 1e9                     # eV nm
EPS = KAPPA_INSULATOR * const.epsilon_0                 # F/m


def capacitance(radius, thickness):
    """Derived insulator capacitance in F/m."""
    return 2 * np.pi * EPS / np.log1p(thickness / radius)


def planar_thickness(radius, thickness):
    """Derived equivalent planar thickness in nm."""
    return radius * np.log1p(thickness / radius)


def solve_electrodes(radius, thickness, shift=0.0, count=48):
    """2D Laplace solution by line charges placed behind both electrodes.

    The wire is at 1 V and the gate at 0 V. Charges are divided by eps.
    No radial symmetry of the field is assumed.
    """
    ring = np.exp(2j * np.pi * np.arange(count) / count)
    outer = radius + thickness
    points = np.concatenate([shift + radius * ring, outer * ring])
    sources = np.concatenate([shift + 0.6 * radius * ring, 1.6 * outer * ring])
    matrix = -np.log(abs(points[:, None] - sources)) / (2 * np.pi)
    voltage = np.concatenate([np.ones(count), np.zeros(count)])
    charges = np.linalg.solve(matrix, voltage)
    return sources, charges, charges[:count].sum()


def potential_at(point, sources, charges):
    return -np.sum(charges * np.log(abs(point - sources))) / (2 * np.pi)


def field_at(point, sources, charges):
    distance = point - sources
    return abs(np.sum(charges * distance / abs(distance)**2)) / (2 * np.pi)


# Capacitance and equivalent thickness against the 2D solution
table = []
for radius in (5.0, 10.0, 20.0, 40.0):
    charge_over_eps = solve_electrodes(radius, THICKNESS)[2]
    measured_c = EPS * charge_over_eps
    measured_t = 2 * np.pi * radius / charge_over_eps
    assert abs(measured_c / capacitance(radius, THICKNESS) - 1) < 1e-6
    assert abs(measured_t / planar_thickness(radius, THICKNESS) - 1) < 1e-6
    expansion = (THICKNESS - THICKNESS**2 / (2 * radius)
                 + THICKNESS**3 / (3 * radius**2))
    assert abs(measured_t - expansion) < THICKNESS**4 / (4 * radius**3) + 1e-6
    assert measured_t < THICKNESS
    table.append((radius, measured_c, measured_t))
for smaller, larger in zip(table[:-1], table[1:]):
    assert smaller[1] < larger[1] and smaller[2] < larger[2]

# Potential and field in the example, at points between collocation points
sources, charges, _ = solve_electrodes(RADIUS, THICKNESS)
outer_radius = RADIUS + THICKNESS
equivalent = planar_thickness(RADIUS, THICKNESS)
direction = np.exp(0.3j)
inner_field = field_at(RADIUS * direction, sources, charges)
outer_field = field_at(outer_radius * direction, sources, charges)
middle = RADIUS + THICKNESS / 2
middle_potential = potential_at(middle * direction, sources, charges)
assert abs(inner_field * equivalent - 1) < 1e-5
assert abs(outer_field / inner_field - RADIUS / outer_radius) < 1e-5
assert abs(middle_potential - np.log(outer_radius / middle)
           / np.log(outer_radius / RADIUS)) < 1e-6
shell_sum = quad(lambda r: RADIUS / r, RADIUS, outer_radius)[0]
assert abs(shell_sum - 2 * np.pi * RADIUS / charges[:48].sum()) < 1e-6

# Off-centre wire: numerical solution against the two-circle formula
offset = 1.0
offcentre = solve_electrodes(RADIUS, THICKNESS, offset)[2]
argument = ((RADIUS**2 + outer_radius**2 - offset**2)
            / (2 * RADIUS * outer_radius))
assert abs(offcentre * np.arccosh(argument) / (2 * np.pi) - 1) < 1e-6
offcentre_gain = EPS * offcentre / capacitance(RADIUS, THICKNESS) - 1

# Slowest decay of an end disturbance in the insulator under the gate, for an
# equipotential channel surface. A weakly screening channel such as this GaAs
# wire gives a longer decay, so this length is only a lower limit for it.
wave = brentq(lambda k: j0(k * RADIUS) * y0(k * outer_radius)
              - j0(k * outer_radius) * y0(k * RADIUS),
              0.8 * np.pi / THICKNESS, 1.05 * np.pi / THICKNESS)
step = THICKNESS / 300
nodes = RADIUS + step * np.arange(1, 300)
links = -(nodes[:-1] + step / 2) / (step**2 * np.sqrt(nodes[:-1] * nodes[1:]))
wave_squared = eigh_tridiagonal(np.full(299, 2 / step**2), links,
                                eigvals_only=True, select='i',
                                select_range=(0, 0))[0]
assert abs(np.sqrt(wave_squared) / wave - 1) < 1e-4

# Self-consistent electron subbands in the channel
WAVE_GRID = np.linspace(0, 1.8, 181)             # 1/nm
ANGULAR = np.arange(10)
DEGENERACY = np.where(ANGULAR == 0, 1.0, 2.0)[:, None]


def subband_density(levels, fermi, kinetic):
    """Electrons per nm in each subband, with both spins."""
    energy = np.asarray(levels)[..., None] + kinetic * WAVE_GRID**2
    filling = expit((fermi - energy) / KT)
    total = filling.sum(axis=-1) - 0.5 * (filling[..., 0] + filling[..., -1])
    return 2 / np.pi * WAVE_GRID[1] * total


def wire_state(charge=None, gate=None, cells=100, mass=CHANNEL_MASS):
    """Radial Schroedinger-Poisson solution with a hard wall at the surface.

    With charge (electrons/nm) given, the surface band edge is zero energy.
    With gate (V) given, the Fermi level is zero energy and the insulator
    drop is summed numerically shell by shell.
    """
    h = RADIUS / cells
    centre = (np.arange(cells) + 0.5) * h
    edge = (np.arange(cells) + 1.0) * h
    kinetic = KINETIC / mass
    diagonal = np.full(cells, 2 / h**2)
    diagonal[-1] = (2 * edge[-1] + edge[-2]) / (centre[-1] * h**2)
    link = -edge[:-1] / (h**2 * np.sqrt(centre[:-1] * centre[1:]))
    steps = np.full(cells, h)
    steps[-1] = h / 2
    shell_width = THICKNESS / 400
    shells = RADIUS + (np.arange(400) + 0.5) * shell_width
    drop_per_charge = (COULOMB / (2 * np.pi * KAPPA_INSULATOR)
                       * np.sum(shell_width / shells))
    energy = np.zeros(cells)
    for _ in range(300):
        levels, shapes = [], []
        for angular in ANGULAR:
            values, vectors = eigh_tridiagonal(
                kinetic * (diagonal + angular**2 / centre**2) + energy,
                kinetic * link, select='i', select_range=(0, 4))
            levels.append(values)
            shapes.append(vectors.T**2)
        levels, shapes = np.array(levels), np.array(shapes)
        if gate is None:
            fermi = brentq(lambda x: np.sum(DEGENERACY * subband_density(
                levels, x, kinetic)) - charge, -1, 3, xtol=1e-13)
        else:
            fermi = 0.0
        occupation = DEGENERACY * subband_density(levels, fermi, kinetic)
        density = np.einsum('lk,lki->i', occupation, shapes)
        enclosed = np.cumsum(density)
        rise = COULOMB / (2 * np.pi * KAPPA_CHANNEL) * enclosed / edge * steps
        updated = np.cumsum(rise[::-1])[::-1]
        if gate is not None:
            updated = updated - gate + drop_per_charge * enclosed[-1]
        change = np.max(abs(updated - energy))
        energy = energy + 0.25 * (updated - energy)
        if change < 1e-8:
            total = enclosed[-1]
            return dict(fermi=fermi, total=total, levels=levels,
                        mean_energy=np.sum(density * energy) / total,
                        depth=np.sum(density * (RADIUS - centre)) / total)
    raise AssertionError("channel calculation did not converge")


def channel_capacitance(charge, **options):
    """Change of channel charge with surface Fermi level, in F/m."""
    low = wire_state(charge=0.98 * charge, **options)
    high = wire_state(charge=1.02 * charge, **options)
    return Q * 1e9 * 0.04 * charge / (high['fermi'] - low['fermi'])


def in_series(first, second):
    return first * second / (first + second)


# Subband counting in the dilute limit and levels of an empty wire
channel_kinetic = KINETIC / CHANNEL_MASS
dilute = 2 * np.sqrt(KT / (4 * np.pi * channel_kinetic)) * np.exp(-0.4 / KT)
assert abs(subband_density(0.4, 0.0, channel_kinetic) / dilute - 1) < 1e-5
empty = wire_state(charge=1e-6)
for angular, index in ((0, 0), (1, 0), (2, 0), (0, 1)):
    zero = jn_zeros(angular, index + 1)[index]
    expected = channel_kinetic * (zero / RADIUS)**2
    assert abs(empty['levels'][angular, index] / expected - 1) < 2e-3

insulator_c = capacitance(RADIUS, THICKNESS)
line_density = insulator_c * INSULATOR_VOLTAGE / Q * 1e-9
state = wire_state(charge=line_density)
channel_c = channel_capacitance(line_density)
gate_c = in_series(insulator_c, channel_c)
fine_c = in_series(insulator_c, channel_capacitance(line_density, cells=150))
assert abs(fine_c / gate_c - 1) < 5e-3           # radial grid error

# Series law against separate calculations at fixed gate voltage
gate_voltage = INSULATOR_VOLTAGE + state['fermi']
below = wire_state(gate=gate_voltage - 0.01)['total']
above = wire_state(gate=gate_voltage + 0.01)['total']
direct_gate_c = Q * 1e9 * (above - below) / 0.02
assert abs(direct_gate_c / gate_c - 1) < 5e-3    # finite-difference error
assert abs((above + below) / (2 * line_density) - 1) < 5e-3

# Sizes of further omitted effects
kinetic_energy = state['fermi'] - state['mean_energy']
raised_mass = CHANNEL_MASS * (1 + 2 * NONPARABOLICITY * kinetic_energy)
raised_gate_c = in_series(insulator_c, channel_capacitance(
    line_density, mass=raised_mass))
l_states = 2 * (L_VALLEY_MASS * KT / (4 * np.pi * KINETIC))**1.5
l_fraction = (l_states * np.exp((state['fermi'] - L_VALLEY_ENERGY) / KT)
              * np.pi * RADIUS**2 / line_density)
trap_c = Q * TRAP_DENSITY * 1e4 * 2 * np.pi * RADIUS * 1e-9
trap_share = trap_c / (trap_c + channel_c)


def decay_rate(r):
    drop = INSULATOR_VOLTAGE * np.log(r / RADIUS) / np.log(outer_radius / RADIUS)
    return np.sqrt(INSULATOR_MASS * (BARRIER - state['fermi'] - drop) / KINETIC)


tunnel_exponent = 2 * quad(decay_rate, RADIUS, outer_radius)[0]
sheet_density = line_density / (2 * np.pi * RADIUS) * 1e14
leakage = Q * sheet_density * ATTEMPT_RATE * np.exp(-tunnel_exponent)
peak_field = 10 * INSULATOR_VOLTAGE / equivalent
area_c = insulator_c / (2 * np.pi * RADIUS * 1e-9) * 100
flat_c = EPS / (THICKNESS * 1e-9) * 100

print("INPUTS (material values are rough)")
print(f"channel radius: {RADIUS:.1f} nm")
print(f"insulator thickness: {THICKNESS:.1f} nm")
print(f"gate length: {GATE_LENGTH:.1f} nm")
print(f"insulator voltage: {INSULATOR_VOLTAGE:.2f} V")
print(f"temperature: {TEMPERATURE:.0f} K")
print(f"relative permittivity, alumina: {KAPPA_INSULATOR:.1f}")
print(f"relative permittivity, GaAs: {KAPPA_CHANNEL:.1f}")
print(f"GaAs electron mass: {CHANNEL_MASS:.3f} electron masses")
print("INSULATOR RESULT")
print(f"ln(1 + t/R): {np.log1p(THICKNESS / RADIUS):.4f}")
print(f"capacitance per length: {insulator_c * 1e9:.4f} fF/um")
print(f"capacitance per channel area: {area_c:.4f} uF/cm2")
print(f"same thickness, planar: {flat_c:.4f} uF/cm2")
print(f"gain over that planar value: {100 * (area_c / flat_c - 1):.2f} %")
print(f"equivalent planar thickness: {equivalent:.4f} nm")
print(f"thickness referred to gate area: "
      f"{equivalent * outer_radius / RADIUS:.4f} nm")
print(f"electrons per length: {line_density:.4f} 1/nm")
print(f"electrons per channel area: {sheet_density:.3e} 1/cm2")
print(f"field at channel surface: {peak_field:.4f} MV/cm")
print(f"field at gate: {peak_field * RADIUS / outer_radius:.4f} MV/cm")
print("OTHER RADII, SAME INSULATOR (from 2D solution)")
for radius, value, thickness in table:
    print(f"R = {radius:.0f} nm: C = {value * 1e9:.4f} fF/um, "
          f"t_eq = {thickness:.4f} nm")
print("CHANNEL RESPONSE")
print(f"Fermi level above surface band edge: {state['fermi']:.4f} eV")
print(f"mean electron depth: {state['depth']:.3f} nm")
print(f"channel capacitance: {channel_c * 1e9:.3f} fF/um")
print(f"gate capacitance, series law: {gate_c * 1e9:.3f} fF/um")
print(f"gate capacitance, fixed voltage: {direct_gate_c * 1e9:.3f} fF/um")
print(f"gate / insulator capacitance: {gate_c / insulator_c:.3f}")
print("OTHER OMITTED EFFECTS (rough sizes)")
print(f"nonparabolicity coefficient: {NONPARABOLICITY:.1f} 1/eV")
print(f"raised mass: {raised_mass:.4f} electron masses")
print(f"resulting gate capacitance change: "
      f"{100 * (raised_gate_c / gate_c - 1):.1f} %")
print(f"L-valley energy: {L_VALLEY_ENERGY:.2f} eV")
print(f"L-valley DOS mass: {L_VALLEY_MASS:.2f} electron masses")
print(f"L-valley electron fraction, upper estimate: {100 * l_fraction:.2g} %")
print(f"interface trap density: {TRAP_DENSITY:.1e} 1/(cm2 eV)")
print(f"trap capacitance: {trap_c * 1e9:.3f} fF/um")
print(f"trap share of added charge: {100 * trap_share:.0f} %")
print(f"breakdown field: {BREAKDOWN_FIELD:.1f} MV/cm")
print(f"insulator voltage at that peak field: "
      f"{BREAKDOWN_FIELD * equivalent / 10:.2f} V")
print(f"tunnel barrier above surface band edge: {BARRIER:.1f} eV")
print(f"tunnel mass: {INSULATOR_MASS:.1f} electron masses")
print(f"tunnel exponent: {tunnel_exponent:.1f}")
print(f"attempt rate: {ATTEMPT_RATE:.0e} 1/s")
print(f"tunnel current density: {leakage:.0e} A/cm2")
print(f"capacitance gain, wire {offset:.0f} nm off centre: "
      f"{100 * offcentre_gain:.2f} %")
print(f"end disturbance decay length, equipotential channel: {1 / wave:.3f} nm")
print(f"two decay lengths / gate, at least: {200 / (wave * GATE_LENGTH):.1f} %")
print("no test failed")
```

Running it gives:

```
INPUTS (material values are rough)
channel radius: 10.0 nm
insulator thickness: 5.0 nm
gate length: 50.0 nm
insulator voltage: 0.10 V
temperature: 300 K
relative permittivity, alumina: 9.0
relative permittivity, GaAs: 13.0
GaAs electron mass: 0.067 electron masses
INSULATOR RESULT
ln(1 + t/R): 0.4055
capacitance per length: 1.2349 fF/um
capacitance per channel area: 1.9653 uF/cm2
same thickness, planar: 1.5938 uF/cm2
gain over that planar value: 23.32 %
equivalent planar thickness: 4.0547 nm
thickness referred to gate area: 6.0820 nm
electrons per length: 0.7707 1/nm
electrons per channel area: 1.227e+12 1/cm2
field at channel surface: 0.2466 MV/cm
field at gate: 0.1644 MV/cm
OTHER RADII, SAME INSULATOR (from 2D solution)
R = 5 nm: C = 0.7223 fF/um, t_eq = 3.4657 nm
R = 10 nm: C = 1.2349 fF/um, t_eq = 4.0547 nm
R = 20 nm: C = 2.2438 fF/um, t_eq = 4.4629 nm
R = 40 nm: C = 4.2510 fF/um, t_eq = 4.7113 nm
CHANNEL RESPONSE
Fermi level above surface band edge: 0.2099 eV
mean electron depth: 4.361 nm
channel capacitance: 0.881 fF/um
gate capacitance, series law: 0.514 fF/um
gate capacitance, fixed voltage: 0.514 fF/um
gate / insulator capacitance: 0.416
OTHER OMITTED EFFECTS (rough sizes)
nonparabolicity coefficient: 0.6 1/eV
raised mass: 0.0780 electron masses
resulting gate capacitance change: 4.9 %
L-valley energy: 0.29 eV
L-valley DOS mass: 0.56 electron masses
L-valley electron fraction, upper estimate: 19 %
interface trap density: 5.0e+12 1/(cm2 eV)
trap capacitance: 0.503 fF/um
trap share of added charge: 36 %
breakdown field: 8.0 MV/cm
insulator voltage at that peak field: 3.24 V
tunnel barrier above surface band edge: 3.0 eV
tunnel mass: 0.3 electron masses
tunnel exponent: 46.4
attempt rate: 1e+14 1/s
tunnel current density: 1e-13 A/cm2
capacitance gain, wire 1 nm off centre: 2.03 %
end disturbance decay length, equipotential channel: 1.595 nm
two decay lengths / gate, at least: 6.4 %
no test failed
```
